# Ideal configurational entropy of the oxygen sites in delta bismuth oxide

## Problem

The high-temperature delta phase of Bi\(_2\)O\(_3\) is an oxide-ion conductor with the fluorite structure. Its bismuth ions form a face-centred cubic lattice. Its oxide ions occupy part of the tetrahedral sites, of which there are eight per cubic cell. These anion sites form a simple cubic lattice, so each has six nearest neighbours.

Assume first that the oxide is stoichiometric, that all anion sites are equivalent, that each holds one oxide ion or none, and that all arrangements with the required number of ions are equally likely.

1. Find the numbers of anion sites, oxide ions and vacancies per Bi\(_2\)O\(_3\).
2. Count the arrangements for \(N\) formula units and find the entropy per mole of Bi\(_2\)O\(_3\). Show that the finite-size term vanishes for a large crystal.
3. Show that unequal probabilities can only lower this entropy at fixed composition. Find the leading loss when each nearest-neighbour pair of vacancies costs a small energy \(w\).
4. Examine stronger restrictions: exactly two vacancies in every cubic cell, and no nearest-neighbour vacancies anywhere.
5. Find the effect of moving 1% of the oxide ions to octahedral sites, and that of removing 0.01 oxygen per formula unit.
6. Evaluate the results at 1000 K and set them beside the real oxide.

## Solution

### 1. Counting the sites

A cubic cell contains 4 Bi\(^{3+}\) ions, with total charge \(+12\). Neutrality requires 6 O\(^{2-}\) ions. The cell has 8 anion sites, so \(6/8=3/4\) are occupied and the vacant fraction is \(x=1/4\).

Four Bi ions make two formula units. Each Bi\(_2\)O\(_3\) therefore has 4 anion sites, 3 oxide ions and 1 vacancy. The fourth site must be counted: with only three sites for three ions there would be a single arrangement and no configurational entropy.

### 2. Entropy of random occupation

For \(N\) formula units, an arrangement is specified by choosing which \(N\) of the \(4N\) sites are vacant. Exchanging two oxide ions gives nothing new, so

\[
W=\frac{(4N)!}{(3N)!\,N!}.
\]

All \(W\) arrangements are equally likely, and \(S_N=k_{\rm B}\ln W\). For large \(n\), Stirling's formula is

\[
\ln n!=n\ln n-n+\tfrac12\ln(2\pi n)+O(1/n).
\]

The terms linear in the factorials' arguments cancel, since \(-4N+3N+N=0\). The leading terms give

\[
\begin{aligned}
&4N\ln(4N)-3N\ln(3N)-N\ln N\\
&\quad=N(4\ln4-3\ln3)+(4N-3N-N)\ln N\\
&\quad=N(4\ln4-3\ln3).
\end{aligned}
\]

The square-root factors in Stirling's formula contribute

\[
\frac12\ln\frac{2\pi(4N)}{2\pi(3N)\,2\pi N}
=\frac12\ln\frac{2}{3\pi N}
=-\frac12\ln\frac{3\pi N}{2}.
\]

Hence

\[
\ln W=N(4\ln4-3\ln3)-\frac12\ln\frac{3\pi N}{2}+O(1/N).
\]

To convert to one mole of formula units, divide by \(N\) and multiply by \(R=N_{\rm A}k_{\rm B}\). The logarithmic term becomes \(-(R/2N)\ln(3\pi N/2)\), which tends to zero. With \(4\ln4=8\ln2\),

\[
\boxed{S_{\rm ideal}=R(8\ln2-3\ln3)=18.70\ \mathrm{J\,K^{-1}\,mol^{-1}}}
\]

per mole of Bi\(_2\)O\(_3\). In terms of site fractions this is

\[
S_{\rm ideal}=-4R\left(\frac34\ln\frac34+\frac14\ln\frac14\right),
\]

because the right-hand side equals \(R(3\ln4-3\ln3+\ln4)\). The numerical factor is \(0.56234\) per site, so \(S_{\rm ideal}=4(8.3145)(0.56234)\) in J/(K mol).

Direct evaluation of \(W\) shows the approach to the limit. The entropy is 11.53 J/(K mol) for \(N=1\), 13.85 for \(N=2\), 18.45 for \(N=100\) and 18.698 for \(N=10\,000\). For one mole the finite-size loss is about \(4\times10^{-22}\) J/(K mol).

The basis of the mole matters. The same disorder amounts to 4.68 J/K per mole of anion sites, 6.23 J/K per mole of oxide ions, 9.35 J/K per mole of Bi, and 37.40 J/K per mole of cubic cells.

### 3. Why equal probabilities give the upper limit

Let arrangement \(a\) have probability \(p_a\), so that \(S=-k_{\rm B}\sum_a p_a\ln p_a\). Since \(\sum_a p_a=1\),

\[
\frac{S}{k_{\rm B}}-\ln W=\sum_{p_a>0}p_a\ln\frac{1}{Wp_a}.
\]

The inequality \(\ln y\le y-1\), with equality only at \(y=1\), gives

\[
\frac{S}{k_{\rm B}}-\ln W\le
\sum_{p_a>0}\left(\frac1W-p_a\right)\le0.
\]

The last step holds because at most \(W\) terms are present. Equality requires \(p_a=1/W\) for every arrangement. The ideal result is thus an upper limit for the chosen sites and composition.

**Weak interaction.** Let \(v_i=1\) on a vacant site and 0 on an occupied one. The energy is

\[
E=w\sum_{\langle ij\rangle}v_iv_j,
\]

where each nearest-neighbour pair is counted once. Put \(\beta=1/k_{\rm B}T\), and let a subscript 0 denote an average over equally likely arrangements. Expansion of the partition function gives

\[
\ln Z=\ln W-\beta\langle E\rangle_0
+\frac{\beta^2}{2}\operatorname{Var}_0E+O(\beta^3).
\]

The mean energy is \(U=-\partial\ln Z/\partial\beta
=\langle E\rangle_0-\beta\operatorname{Var}_0E+O(\beta^2)\). Therefore

\[
\frac{S}{k_{\rm B}}=\ln Z+\beta U
=\ln W-\frac{\beta^2}{2}\operatorname{Var}_0E+O(\beta^3).
\]

The first-order terms cancel, and the variance term enters with coefficient \(\frac12-1=-\frac12\).

To find the variance, write \(v_i=x+\delta_i\). Fixed composition means \(\sum_i\delta_i=0\). In the sum over pairs, the terms linear in \(\delta_i\) add up to \(6x\sum_i\delta_i=0\). Apart from a constant, \(E=w\sum_{\langle ij\rangle}\delta_i\delta_j\).

Each \(\delta_i\) has mean zero and variance \(x(1-x)\). For many sites, the correlations imposed by fixed composition do not affect the variance per site: their total contribution to the variance stays finite as the number of sites grows. Different products \(\delta_i\delta_j\) can then be treated as uncorrelated, since at least one factor with zero mean stands alone. There are \(6/2=3\) pairs per site, or \(12N\) pairs in all, so

\[
\operatorname{Var}_0E\simeq12N\,w^2[x(1-x)]^2.
\]

The loss per mole of Bi\(_2\)O\(_3\), to leading order, is

\[
\Delta S_{\rm loss}=6R\left(\frac{w}{k_{\rm B}T}\right)^2[x(1-x)]^2.
\]

It is even in \(w\): weak attraction lowers the entropy as much as weak repulsion at this order.

**Stronger interaction.** An infinitely long column of sites with a periodic \(4\times4\) cross-section can be treated without this expansion. Let layer \(s\) contain \(V(s)\) vacancies and \(P(s)\) neighbouring vacancy pairs within the layer, and let \(C(s,s')\) be the number of vacancy pairs linking successive layers. With \(K=w/k_{\rm B}T\) and a dimensionless parameter \(\mu\) that fixes the mean composition, define

\[
\begin{aligned}
M(s,s')=\exp\{&\tfrac12[\mu V(s)-KP(s)]\\
&+\tfrac12[\mu V(s')-KP(s')]-KC(s,s')\}.
\end{aligned}
\]

Join the distant ends of the column, which does not affect the entropy per site of a long column. Multiplying the factors along it and summing over the arrangements of every layer then gives the trace of a power of \(M\). For a long column the largest eigenvalue \(\lambda\) dominates, contributing \(\ln\lambda\) per layer of 16 sites. The probability of an arrangement is proportional to \(\exp(\mu V_{\rm tot}-KP_{\rm tot})\), where \(V_{\rm tot}\) is the number of vacancies in the column and \(P_{\rm tot}\) is the number of all neighbouring vacancy pairs, both within and between layers. Inserting it in \(-k_{\rm B}\sum p\ln p\) gives

\[
S=4R\left(\frac{\ln\lambda}{16}+Kb-\mu x\right),
\]

where \(b\) is the mean number of vacancy pairs per site and \(\mu\) is adjusted to keep \(x=1/4\).

As a test of the weak-interaction formula, the losses at \(K=+0.05\) and \(K=-0.05\) were averaged, which removes the cubic term. The column gives 0.004387 J/(K mol) and the formula 0.004385 J/(K mol).

At 1000 K, take illustrative repulsions of 0.05 and 0.10 eV:

- For 0.05 eV, \(K=0.580\). The column entropy is 18.14 J/(K mol), 3.0% below the ideal value. The formula predicts a loss of 0.59 J/(K mol), against \(18.70-18.14=0.56\).
- For 0.10 eV, \(K=1.160\). The column entropy is 16.51 J/(K mol), 11.7% below the ideal value. The formula predicts a loss of 2.36 J/(K mol), against \(18.70-16.51=2.19\). Here \(K\) is no longer small, so the expansion is only a guide.

The narrow cross-section makes the column an estimate for a bulk crystal. For 0.05 eV the bulk entropy differs from the column value by about 0.01 J/(K mol) or less. For 0.10 eV it is about 0.12 J/(K mol) higher, near 16.63 J/(K mol), a loss of about 11%.

### 4. Stronger restrictions

**Two vacancies in every cell.** The eight anion sites of one cell form a small cube. Two vacancies can be placed on it in \(\binom82=28\) ways: 12 edge pairs, 12 face diagonals and 4 body diagonals. If each cell chooses independently among \(g\) arrangements, the entropy per mole of Bi\(_2\)O\(_3\) is \((R/2)\ln g\), because one cell contains two formula units.

With all 28 pairs allowed, the entropy is 13.85 J/(K mol). This is below 18.70 J/(K mol) although no pair is forbidden. Random occupation also lets the number of vacancies differ from cell to cell, and the rule removes those arrangements.

If edge pairs within each cell are forbidden, \(g=16\) and the entropy is 11.53 J/(K mol). If only body diagonals are allowed, \(g=4\) and it is 5.76 J/(K mol). A single diagonal direction repeated throughout the crystal would give \(g=1\) and zero entropy. These rules do not restrict vacancies on neighbouring sites that belong to different cells.

**No neighbouring vacancies anywhere.** Divide the simple cubic anion lattice into two alternating sublattices, so that every nearest neighbour of a site lies on the other sublattice. Each sublattice has \(2N\) sites. Placing all \(N\) vacancies on one of them satisfies the exclusion rule, and hence

\[
W_{\rm excl}\ge\binom{2N}{N}.
\]

Stirling's formula gives \(\ln\binom{2N}{N}=2N\ln2\) apart from terms that are negligible per formula unit. If all allowed arrangements are equally likely,

\[
S_{\rm excl}\ge2R\ln2=11.53\ \mathrm{J\,K^{-1}\,mol^{-1}}.
\]

This is a lower bound, since arrangements using both sublattices can also satisfy the rule. The column calculation gives 12.06 J/(K mol), 35.5% below the ideal value. In a bulk crystal of this composition, the exclusion rule makes most vacancies gather on one sublattice. A narrow column cannot sustain that order along its whole length, and under complete exclusion its entropy is too high for the bulk by about 0.2 J/(K mol); the bulk value is near 11.9 J/(K mol). The lower bound holds in either case. Even complete exclusion of neighbouring vacancies therefore leaves considerable disorder.

### 5. Interstitial ions and oxygen loss

**Octahedral interstitials.** The fluorite cell has one octahedral site at its centre and 12 on its edges, each edge site being shared by four cells. This makes \(1+12/4=4\) per cell, or 2 per Bi\(_2\)O\(_3\).

Moving 1% of the three oxide ions transfers 0.03 ion per formula unit. The vacant fraction of the ordinary anion sites becomes \(1.03/4=0.2575\), and the occupied fraction of the octahedral sites becomes \(0.03/2=0.015\). With \(h(y)=-y\ln y-(1-y)\ln(1-y)\), random occupation of both kinds of site gives

\[
S=4Rh(0.2575)+2Rh(0.015)=20.27\ \mathrm{J\,K^{-1}\,mol^{-1}}.
\]

The change is \(+1.56\) J/(K mol). It does not contradict the upper limit of part 3, because additional sites have become available. The 1% is an assumed amount; the equilibrium amount also depends on the energy needed to move an ion.

**Oxygen loss.** Let \(n_v\) be the number of vacancies per formula unit. The anion-site entropy is \(4Rh(n_v/4)\). Since \(h'(y)=\ln[(1-y)/y]\),

\[
\frac{dS}{dn_v}=R\ln\frac{1-n_v/4}{n_v/4}.
\]

At \(n_v=1\) the slope is \(R\ln3\). Removing 0.01 oxygen per formula unit therefore raises the anion-site entropy by about 0.091 J/(K mol). This is only one part of the entropy of oxygen exchange: the released gas, the lattice vibrations and the electrons left behind contribute separately.

### 6. Comparison with the real oxide

At 1000 K, the ideal entropy lowers the free energy relative to a single ordered arrangement by

\[
TS_{\rm ideal}=18.70\ \mathrm{kJ\,mol^{-1}}
=0.194\ \mathrm{eV\ per\ Bi_2O_3},
\]

if the energies and all other entropy terms are held equal. An ordered arrangement of lower energy can still be favoured if its energy advantage exceeds this amount.

A temperature of 1000 K is a rough value for the region where the delta phase is stable. The entropy of the transition from the alpha phase is often given as roughly 30 J/(K mol), which would make the ideal configurational term about 0.6 of it; reported values differ, and higher ones lower this fraction. The remainder cannot be assigned to vibrations alone, because the real vacancies need not be randomly arranged. Interaction between vacancies breaks the equal-probability assumption. In the column estimates above it moves the entropy from 18.70 to 18.14 J/(K mol) for a repulsion of 0.05 eV, and to 12.06 J/(K mol) for complete neighbour exclusion (near 11.9 J/(K mol) in the bulk). The repulsion energies are illustrative, not measured properties of the oxide. Random occupation of octahedral interstitial sites, as in part 5, would act in the opposite direction. In the real oxide the oxide ions are also displaced from the ideal tetrahedral positions and spread over several nearby positions. The site model omits this positional disorder, and the upper limit of part 3 does not cover it.

The value 18.7 J/(K mol) is therefore the ideal mixing entropy of the stated site model. It does not by itself determine the ionic conductivity, which also depends on the energy barriers between sites and on the rate at which ions attempt to cross them.

## Computed values

```
Gas constant: 8.3145 J/(K mol)
Bi per cubic cell: 4
Anion sites per cubic cell: 8
Oxide ions per cubic cell: 6
Bi2O3 units per cubic cell: 2
Anion sites per Bi2O3: 4
Entropy per site / kB: 0.56234
Ideal entropy: 18.702 J/(K mol Bi2O3)
Per mole of anion sites: 4.676 J/(K mol)
Per mole of oxide ions: 6.234 J/(K mol)
Per mole of Bi: 9.351 J/(K mol)
Per mole of cubic cells: 37.404 J/(K mol)
Counted entropy, N=1: 11.5263 J/(K mol Bi2O3)
Counted entropy, N=2: 13.8527 J/(K mol Bi2O3)
Counted entropy, N=100: 18.4461 J/(K mol Bi2O3)
Counted entropy, N=10000: 18.6976 J/(K mol Bi2O3)
Finite-size loss for N=10000: 0.00447 J/(K mol)
Finite-size loss for one mole: 3.89e-22 J/(K mol)
Temperature: 1000 K
T S: 18.70 kJ/mol Bi2O3
T S: 0.194 eV per Bi2O3
Rough measured transition entropy (input): 30 J/(K mol)
Ideal entropy / rough transition entropy: 0.62
Vacancy pairs in a cell, total: 28
Edge, face-diagonal, body-diagonal pairs: [12, 12, 4]
Two vacancies in every cell, all pairs: 13.85 J/(K mol)
Two vacancies in every cell, no edge pairs: 11.53 J/(K mol)
Two vacancies in every cell, body diagonals: 5.76 J/(K mol)
Weak-coupling test, |w|/kBT: 0.05
Mean loss from transfer matrix: 0.004387 J/(K mol)
Loss from weak-coupling formula: 0.004385 J/(K mol)
Repulsion 0.05 eV: w/kBT = 0.580
  column entropy: 18.14 J/(K mol Bi2O3)
  loss from ideal: 3.0 %
  weak-coupling loss: 0.59 J/(K mol)
Repulsion 0.10 eV: w/kBT = 1.160
  column entropy: 16.51 J/(K mol Bi2O3)
  loss from ideal: 11.7 %
  weak-coupling loss: 2.36 J/(K mol)
Neighbour exclusion, column entropy: 12.06 J/(K mol)
Neighbour exclusion, loss from ideal: 35.5 %
Exclusion lower bound from one sublattice: 11.53 J/(K mol)
Oxide ions moved to interstitial sites: 1 %
Entropy with interstitials: 20.27 J/(K mol)
Change due to interstitials: +1.56 J/(K mol)
Oxygen lost per Bi2O3: 0.01
Anion-site entropy change on loss: +0.091 J/(K mol)
```
